# Fractional charge on a distant molecular dopant is not partial doping: test program

```python
"""Fractional charge on a distant molecular dopant: exact versus semilocal.

Result under test: without overlap, exact theory puts an integer number of
electrons on the dopant (except at degeneracy). A convex approximate energy
E(q) can instead have its minimum at a fractional q, where
level(q) - q/(2d) = -W (atomic units).
q: electrons gained by the molecule; level(q): its frontier eigenvalue;
W: channel work function; d: distance to the image plane.
Real example: ozone near graphene. Energies in eV and lengths in nm,
except molecular geometries, which are in angstrom.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, dft, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm

# ---------- Part 1: interacting dopant on a short channel ----------
# Site 0 is the dopant; sites 1..6 are a chain with hopping 1 eV.
SITES, PER_SPIN = 7, 3
REPULSION, DEPTH = 2.5, 0.5
channel = -np.eye(6, k=1) - np.eye(6, k=-1)
channel_homo = np.linalg.eigvalsh(channel)[2]


def exact_dopant(level, coupling):
    """Mean and variance of the dopant electron number, full diagonalization."""
    configs = list(combinations(range(SITES), PER_SPIN))
    index = {c: i for i, c in enumerate(configs)}
    one_spin = np.zeros((len(configs), len(configs)))
    on_dopant = np.array([float(0 in c) for c in configs])
    for c, i in index.items():
        one_spin[i, i] = level * on_dopant[i]
        for left in range(SITES - 1):
            if left in c and left + 1 not in c:
                # Neighbour hops in an ordered open chain have no fermion sign.
                new = tuple(sorted((set(c) - {left}) | {left + 1}))
                j = index[new]
                one_spin[i, j] = one_spin[j, i] = -coupling if left == 0 else -1.0
    unit = np.eye(len(configs))
    ham = np.kron(one_spin, unit) + np.kron(unit, one_spin)
    ham += REPULSION * np.diag(np.kron(on_dopant, on_dopant))
    vector = eigh(ham, subset_by_index=[0, 0])[1][:, 0]
    number = np.add.outer(on_dopant, on_dopant).ravel()
    mean = vector**2 @ number
    return mean, vector**2 @ number**2 - mean**2


def smooth_dopant(level, coupling):
    """Self-consistent occupation for the smooth energy U n^2 / 4."""
    def mismatch(n):
        ham = np.zeros((SITES, SITES))
        ham[1:, 1:] = channel
        ham[0, 0] = level + REPULSION * n / 2
        ham[0, 1] = ham[1, 0] = -coupling
        orbitals = np.linalg.eigh(ham)[1]
        return 2 * np.sum(orbitals[0, :PER_SPIN]**2) - n
    return brentq(mismatch, 0, 2)


print(f"Model: hopping 1 eV, U = {REPULSION} eV, level depth = {DEPTH} eV")
for coupling in (0.3, 0.1, 0.01):
    exact_n, exact_var = exact_dopant(channel_homo - DEPTH, coupling)
    smooth_n = smooth_dopant(channel_homo - DEPTH, coupling)
    print(f"Coupling {coupling:.2f} eV: exact n = {exact_n:.4f}, "
          f"variance = {exact_var:.4f}, smooth n = {smooth_n:.4f}")
smooth_limit = 2 * DEPTH / REPULSION
assert abs(exact_n - 1) < 2e-3 and exact_var < 2e-3
assert abs(smooth_n - smooth_limit) < 0.015
resonant_n, resonant_var = exact_dopant(channel_homo, 0.01)
assert abs(resonant_n - 0.5) < 0.02 and abs(resonant_var - 0.25) < 0.01
print(f"Weak-coupling prediction, smooth energy: n = {smooth_limit:.4f}")
print(f"Exact at resonance, coupling 0.01 eV: n = {resonant_n:.4f}, "
      f"variance = {resonant_var:.4f}")

# ---------- Part 2: ozone with a fractional electron ----------
NEUTRAL, ANION = (1.27, 117.0), (1.35, 115.0)  # bond/angstrom, angle/degree
SMALL, LARGE = "6-31+g*", "def2-tzvpd"
LONG_RANGE = "HYB_GGA_XC_LC_WPBE"


def ozone(charge, shape=NEUTRAL, xc="pbe", basis=SMALL, start=None, grid=1):
    """Return total energy (eV), frontier level (eV), and density matrix."""
    bond, angle = shape[0], np.radians(shape[1])
    mol = gto.M(atom=[["O", (0, 0, 0)], ["O", (bond, 0, 0)],
                      ["O", (bond * np.cos(angle), bond * np.sin(angle), 0)]],
                basis=basis, verbose=0)
    mf = dft.UKS(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.xc, mf.grids.level = xc, grid
    mf.conv_tol, mf.max_cycle = 1e-7, 80

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[:, :12] = 1
        occ[0, 12] = charge
        return occ

    mf.get_occ = occupations
    energy = mf.kernel(dm0=start)
    assert mf.converged
    return energy * HARTREE, mf.mo_energy[0][12] * HARTREE, np.asarray(mf.make_rdm1())


charges = np.array([0.0, 0.25, 0.5])
runs, density = [], None
for charge in charges:
    runs.append(ozone(charge, start=density))
    density = runs[-1][2]
energies = np.array([r[0] for r in runs])
levels = np.array([r[1] for r in runs])
full = ozone(1.0, start=density)
relaxed = ozone(1.0, shape=ANION, start=full[2])
level_curve = np.polyfit(charges, levels, 2)

# Janak's relation: integrated eigenvalue against total-energy difference.
energy_change = energies[2] - energies[0]
level_integral = 0.5 * (levels[0] + 4 * levels[1] + levels[2]) / 6
assert abs(energy_change - level_integral) < 0.03

WORK, DISTANCE = 4.5, 1.0
image = COULOMB / (4 * DISTANCE)


def stationary_charge(extra_slope, fermi_shift=lambda q: 0.0):
    """Charge at which the molecular level meets the channel Fermi level."""
    return brentq(lambda q: np.polyval(level_curve, q) + extra_slope * q
                  + WORK + fermi_shift(q), 0, 0.6)


q_star = stationary_charge(-2 * image)
at_star = ozone(q_star, start=runs[1][2])
residual = at_star[1] - 2 * image * q_star + WORK
assert abs(residual) < 0.04


def transfer_energy(q, energy, reference):
    return energy - reference + WORK * q - image * q**2


gain = transfer_energy(q_star, at_star[0], energies[0])
half_cost = transfer_energy(0.5, energies[2], energies[0])
affinity_vertical = energies[0] - full[0]
affinity = energies[0] - relaxed[0]
integer_cost = WORK - affinity - image
assert gain < 0 and gain < half_cost and integer_cost > 0
assert 0.02 < q_star < 0.5

print(f"Ozone-graphene: W = {WORK} eV, d = {DISTANCE} nm")
print(f"Neutral geometry: {NEUTRAL[0]} angstrom, {NEUTRAL[1]} degree")
print(f"Anion geometry: {ANION[0]} angstrom, {ANION[1]} degree")
for charge, level in zip(charges, levels):
    print(f"PBE level at q = {charge:.2f}: {level:.3f} eV")
print(f"PBE level at q = 1.00: {full[1]:.3f} eV")
print(f"E(0.5)-E(0): total energies {energy_change:.4f} eV, "
      f"levels {level_integral:.4f} eV")
print(f"Image energy of one electron: {image:.3f} eV")
print(f"PBE fractional transfer at 1 nm: {q_star:.4f} electrons")
print(f"Level mismatch in SCF at this q: {residual:.4f} eV")
print(f"PBE energy relative to neutral at this q: {gain:.4f} eV")
for distance in (2.0, 5.0, np.inf):
    q_far = stationary_charge(-COULOMB / (2 * distance))
    assert q_far > 0.02
    print(f"PBE fractional transfer at {distance:g} nm: {q_far:.4f} electrons")
print(f"PBE affinity: vertical {affinity_vertical:.3f} eV, "
      f"anion geometry {affinity:.3f} eV")
print(f"PBE cost of integer transfer at 1 nm: {integer_cost:.3f} eV")

# ---------- Part 3: change the functional to test the cause ----------
# The LC-wPBE neutral here is spin-symmetric. A spin-polarised solution lies
# about 0.23 eV lower; from it the affinity is smaller and both costs are
# larger by that amount.
lc_neutral = ozone(0.0, xc=LONG_RANGE, start=runs[0][2])
lc_half = ozone(0.5, xc=LONG_RANGE, start=runs[2][2])
lc_anion = ozone(1.0, shape=ANION, xc=LONG_RANGE, start=relaxed[2])
pbe_slope = (levels[2] - levels[0]) / 0.5
lc_slope = (lc_half[1] - lc_neutral[1]) / 0.5
lc_affinity = lc_neutral[0] - lc_anion[0]
lc_cost = WORK - lc_affinity - image
lc_half_cost = transfer_energy(0.5, lc_half[0], lc_neutral[0])
assert abs(lc_slope) < 0.5 * pbe_slope
assert lc_neutral[1] > -WORK and lc_half_cost > 0 and lc_cost > 0
print(f"Mean level slope from spin-symmetric neutral, q = 0 to 0.5: PBE {pbe_slope:.3f}, "
      f"LC-wPBE {lc_slope:.3f} eV/electron")
print(f"LC-wPBE levels: spin-symmetric q = 0 {lc_neutral[1]:.3f} eV, "
      f"q = 0.5 {lc_half[1]:.3f} eV; anion {lc_anion[1]:.3f} eV")
print(f"LC-wPBE affinity from spin-symmetric neutral, anion geometry: {lc_affinity:.3f} eV")
print(f"LC-wPBE cost from spin-symmetric neutral: half electron {lc_half_cost:.3f} eV, "
      f"integer transfer {lc_cost:.3f} eV")

# ---------- Part 4: numerical convergence ----------
large_neutral = ozone(0.0, basis=LARGE)
large_anion = ozone(1.0, shape=ANION, basis=LARGE)
fine_grid = ozone(0.0, start=runs[0][2], grid=3)
basis_shift = large_neutral[1] - levels[0]
affinity_shift = large_neutral[0] - large_anion[0] - affinity
grid_shift = fine_grid[1] - levels[0]
q_slope = np.polyval(np.polyder(level_curve), q_star) - 2 * image
assert q_slope > 0
assert abs(basis_shift) < 0.4 and abs(affinity_shift) < 0.5
assert abs(grid_shift) < 0.02
print(f"Basis shift to def2-TZVPD: level {basis_shift:.3f} eV, "
      f"affinity {affinity_shift:.3f} eV")
print(f"Estimated basis shift of q: {-basis_shift / q_slope:.4f} electrons")
print(f"Grid shift of neutral level: {grid_shift:.5f} eV")

# ---------- Part 5: size of neglected effects ----------
VELOCITY = 1e6  # rough graphene carrier velocity, m/s
hbar_v = const.hbar * VELOCITY / const.e * 1e9  # eV nm
screening = 1 - 1 / (1 + np.pi * COULOMB / (2 * hbar_v))
q_screened = stationary_charge(-2 * image * screening)
relaxation = full[0] - relaxed[0]
q_relaxed = stationary_charge(-2 * image - 2 * relaxation)
decay = np.sqrt(2 * const.m_e * WORK * const.e) / const.hbar * 1e-9
overlap_factor = np.exp(-2 * decay * DISTANCE)
thermal_ratio = integer_cost * const.e / (const.k * 300)
print(f"Intrinsic-graphene image strength / metal: {screening:.3f}; "
      f"q = {q_screened:.4f}")
print(f"Anion relaxation: {relaxation:.3f} eV; relaxed estimate q = {q_relaxed:.4f}")
print(f"Tunnelling density factor at 1 nm (barrier W, zero parallel momentum): {overlap_factor:.2e}")
print(f"PBE integer cost / thermal energy at 300 K: {thermal_ratio:.1f}")


def array_shift(side, distance):
    """Potential per unit charge from other dopants and all images, in 1/nm."""
    steps = np.arange(-300, 301)
    radius = side * np.hypot(steps[:, None], steps[None, :]).ravel()
    cutoff = 300 * side
    radius = radius[(radius > 0) & (radius <= cutoff)]
    pairs = np.sum(1 / radius - 1 / np.sqrt(radius**2 + 4 * distance**2))
    tail = 4 * np.pi * distance**2 / (side**2 * cutoff)
    return pairs + tail - 1 / (2 * distance)


# Far from the sheet, an extra spacing must act as a plate capacitor.
capacitor_slope = array_shift(1.0, 4.0) - array_shift(1.0, 3.0)
assert abs(capacitor_slope - 4 * np.pi) < 0.01
SIDE = 2.0
cell_shift = COULOMB * array_shift(SIDE, DISTANCE)


def graphene_shift(q):
    return hbar_v * np.sqrt(np.pi * q / SIDE**2)


q_cell = stationary_charge(cell_shift, graphene_shift)
assert 0 < q_cell < q_star
print(f"Square supercell side: {SIDE} nm; "
      f"electrostatic slope {cell_shift:.3f} eV/electron")
print(f"Supercell estimate: q = {q_cell:.4f}, "
      f"Fermi shift = {graphene_shift(q_cell):.3f} eV")
print(f"Apparent hole density in supercell: {q_cell / SIDE**2 * 1e14:.2e} cm^-2")
print("all good")
```

Output:

```
Model: hopping 1 eV, U = 2.5 eV, level depth = 0.5 eV
Coupling 0.30 eV: exact n = 0.8818, variance = 0.1292, smooth n = 0.5460
Coupling 0.10 eV: exact n = 0.9795, variance = 0.0232, smooth n = 0.4559
Coupling 0.01 eV: exact n = 0.9998, variance = 0.0003, smooth n = 0.4062
Weak-coupling prediction, smooth energy: n = 0.4000
Exact at resonance, coupling 0.01 eV: n = 0.5007, variance = 0.2500
Ozone-graphene: W = 4.5 eV, d = 1.0 nm
Neutral geometry: 1.27 angstrom, 117.0 degree
Anion geometry: 1.35 angstrom, 115.0 degree
PBE level at q = 0.00: -6.206 eV
PBE level at q = 0.25: -3.962 eV
PBE level at q = 0.50: -1.780 eV
PBE level at q = 1.00: 2.356 eV
E(0.5)-E(0): total energies -1.9861 eV, levels -1.9861 eV
Image energy of one electron: 0.360 eV
PBE fractional transfer at 1 nm: 0.2061 electrons
Level mismatch in SCF at this q: -0.0004 eV
PBE energy relative to neutral at this q: -0.1752 eV
PBE fractional transfer at 2 nm: 0.1974 electrons
PBE fractional transfer at 5 nm: 0.1925 electrons
PBE fractional transfer at inf nm: 0.1894 electrons
PBE affinity: vertical 1.829 eV, anion geometry 2.269 eV
PBE cost of integer transfer at 1 nm: 1.871 eV
Mean level slope from spin-symmetric neutral, q = 0 to 0.5: PBE 8.853, LC-wPBE 0.605 eV/electron
LC-wPBE levels: spin-symmetric q = 0 -2.862 eV, q = 0.5 -2.560 eV; anion -3.154 eV
LC-wPBE affinity from spin-symmetric neutral, anion geometry: 2.715 eV
LC-wPBE cost from spin-symmetric neutral: half electron 0.809 eV, integer transfer 1.425 eV
Basis shift to def2-TZVPD: level 0.057 eV, affinity -0.059 eV
Estimated basis shift of q: -0.0069 electrons
Grid shift of neutral level: 0.00017 eV
Intrinsic-graphene image strength / metal: 0.775; q = 0.2021
Anion relaxation: 0.440 eV; relaxed estimate q = 0.2310
Tunnelling density factor at 1 nm (barrier W, zero parallel momentum): 3.63e-10
PBE integer cost / thermal energy at 300 K: 72.4
Square supercell side: 2.0 nm; electrostatic slope 1.710 eV/electron
Supercell estimate: q = 0.1386, Fermi shift = 0.217 eV
Apparent hole density in supercell: 3.47e+12 cm^-2
all good
```
